# Local Lindblad equation for two oscillators: heat from cold to hot: verification in Python

```python
"""Local Lindblad equation for two exchange-coupled oscillators: heat direction.

H = w1 a^+a + w2 b^+b + g (a^+b + b^+a); bath j (temperature Tj, rate gamj)
acts on oscillator j alone with occupation Nj = 1/(exp(wj/Tj)-1).
Result under test: heat leaving bath 1 in the steady state is
  Q1 = wbar*I,  wbar = (gam2 w1 + gam1 w2)/(gam1+gam2),
  I = (N1-N2)/(1/K+1/gam1+1/gam2),  K = 2 g^2 G/(G^2+(w1-w2)^2),
  G = (gam1+gam2)/2,
so for T1 > T2 heat runs from cold to hot exactly when w1/T1 > w2/T2.
Baths that are thermal at every frequency give the normal direction.
Energies, rates and temperatures are in eV (hbar = kB = 1), times in 1/eV.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.linalg import (expm, eigh_tridiagonal, solve_continuous_lyapunov,
                          solve_discrete_lyapunov)
from scipy import constants as const

HBAR_EVS = const.hbar / const.e
PER_NS = 1e-9 / HBAR_EVS                 # eV^2 -> eV/ns, eV -> 1/ns
PW_PER_EV_NS = const.e * 1e9 * 1e12      # eV/ns -> pW
KB_EV = const.k / const.e

unit = 0.025
w1, w2, T1, T2 = 4 * unit, 1 * unit, 2 * unit, 1 * unit
g, gam1, gam2 = 0.005, 0.002, 0.001
CENTRE, HALF = 0.1, 0.1                  # bath band: 0 to 0.2 eV


def bose(w, T):
    return 1 / np.expm1(w / T)


def local_formula(w1, w2, T1, T2, g, gam1, gam2):
    """Quantum current I and heat Q1 from the derived closed formula."""
    G = (gam1 + gam2) / 2
    K = 2 * g**2 * G / (G**2 + (w1 - w2)**2)
    I = (bose(w1, T1) - bose(w2, T2)) / (1 / K + 1 / gam1 + 1 / gam2)
    return I, I * (gam2 * w1 + gam1 * w2) / (gam1 + gam2)


def fock_solution(nmax):
    """Steady density operator from the Lindblad equation, total quanta <= nmax.
    Returns heat from bath 1, heat from bath 2, n1, n2, Re<a^+ b>."""
    states = [(n, N - n) for N in range(nmax + 1) for n in range(N + 1)]
    where = {s: i for i, s in enumerate(states)}
    d = len(states)
    a, b = sp.lil_matrix((d, d)), sp.lil_matrix((d, d))
    for (n, m), i in where.items():
        if n:
            a[where[(n - 1, m)], i] = np.sqrt(n)
        if m:
            b[where[(n, m - 1)], i] = np.sqrt(m)
    a, b = a.tocsr(), b.tocsr()
    H = w1 * a.T @ a + w2 * b.T @ b + g * (a.T @ b + b.T @ a)
    one = sp.identity(d, format="csr")
    N1, N2 = bose(w1, T1), bose(w2, T2)
    jumps = [[(gam1 * (N1 + 1), a), (gam1 * N1, a.T.tocsr())],
             [(gam2 * (N2 + 1), b), (gam2 * N2, b.T.tocsr())]]
    L = -1j * (sp.kron(H, one) - sp.kron(one, H.T))
    for bath in jumps:
        for rate, J in bath:
            JJ = J.T @ J
            L = L + rate * (sp.kron(J, J) - 0.5 * sp.kron(JJ, one)
                            - 0.5 * sp.kron(one, JJ.T))
    total = np.array([n + m for n, m in states])
    # coherences between different total quanta decouple and vanish
    keep = np.flatnonzero((total[:, None] == total[None, :]).ravel())
    L = L.tocsr()[keep][:, keep]
    trace_row = sp.csr_matrix(np.eye(d).ravel()[keep][None, :])
    A = sp.vstack([trace_row, L[1:]]).tocsc()
    rhs = np.zeros(len(keep), complex)
    rhs[0] = 1
    rho = np.zeros(d * d, complex)
    rho[keep] = spsolve(A, rhs)
    rho = rho.reshape(d, d)
    Hd = H.toarray()
    heats = []
    for bath in jumps:
        D = np.zeros((d, d), complex)
        for rate, J in bath:
            J = J.toarray()
            JJ = J.T @ J
            D += rate * (J @ rho @ J.T - 0.5 * (JJ @ rho + rho @ JJ))
        heats.append(np.sum(Hd.T * D).real)

    def mean(op):
        return np.sum(op.toarray().T * rho).real
    return heats[0], heats[1], mean(a.T @ a), mean(b.T @ b), mean(a.T @ b)


# ---- local equation: density operator against closed formula
I_loc, Q_loc = local_formula(w1, w2, T1, T2, g, gam1, gam2)
Q_small = fock_solution(16)[0]
Q_fock, Q2_fock, n1, n2, reC = fock_solution(20)
assert abs(Q_fock / Q_loc - 1) < 1e-4
assert abs(Q_fock + Q2_fock) < 1e-4 * abs(Q_loc)
assert abs(g * reC / ((w1 - w2) * I_loc / (gam1 + gam2)) - 1) < 1e-3
assert Q_fock < 0 and T1 > T2
clausius = -Q_fock / T1 - Q2_fock / T2
assert clausius < 0

# ---- formula and sign rule over random parameters, from moment equations
rng = np.random.default_rng(5)
reversed_count, trials = 0, 300
for _ in range(trials):
    x1, x2, tc, gg, c1, c2 = rng.uniform(0.2, 3, 6)
    th = tc * rng.uniform(1.1, 3)
    h = np.array([[x1, gg], [gg, x2]])
    rates = np.diag([c1, c2])
    occ = np.diag([bose(x1, th), bose(x2, tc)])
    M = -1j * h - rates / 2
    cov = solve_continuous_lyapunov(M, -(rates @ occ).astype(complex))
    R1 = np.diag([c1, 0.0])
    heat = np.trace(h @ (R1 @ occ - (R1 @ cov + cov @ R1) / 2)).real
    formula = local_formula(x1, x2, th, tc, gg, c1, c2)[1]
    assert abs(heat - formula) < 1e-8 * (1 + abs(formula))
    if abs(x1 / th - x2 / tc) > 1e-4:
        assert (heat < 0) == (x1 / th > x2 / tc)
    reversed_count += heat < 0
assert 0 < reversed_count < trials

# ---- cause: the local equation is a bath of frequency-independent occupation
steps = 200000
phi = (np.arange(steps) + 0.5) * np.pi / steps - np.pi / 2
freq = 0.06 + 0.05 * np.tan(phi)
weight = 0.05 / np.cos(phi)**2 * np.pi / steps / (2 * np.pi)
trans = gam1 * gam2 * g**2 / np.abs(
    (freq - w1 + 0.5j * gam1) * (freq - w2 + 0.5j * gam2) - g**2)**2
dN = bose(w1, T1) - bose(w2, T2)
I_flat = dN * np.sum(weight * trans)
Q_flat = dN * np.sum(weight * trans * freq)
assert abs(I_flat / I_loc - 1) < 1e-5 and abs(Q_flat / Q_loc - 1) < 1e-4


# ---- thermal baths with a semi-elliptic band
def shape(w):
    return np.sqrt(1 - ((w - CENTRE) / HALF)**2)


def thermal_heat(w1, w2, g):
    """Heat leaving bath 1 and norm of the spectral function of oscillator 1."""
    n = 100000
    th = (np.arange(n) + 0.5) * np.pi / n
    w = CENTRE - HALF * np.cos(th)
    dw = HALF * np.sin(th) * np.pi / n
    inv, rate = [], []
    for wj, gj in ((w1, gam1), (w2, gam2)):
        top = gj / shape(wj)             # rate equals gj at w = wj
        rate.append(top * shape(w))
        # the constant level shift at wj is absorbed in wj
        inv.append(w - wj - top * (w - wj) / (2 * HALF) + 0.5j * rate[-1])
    den = inv[0] * inv[1] - g**2
    trans = rate[0] * rate[1] * g**2 / np.abs(den)**2
    heat = np.sum(dw * w * trans * (bose(w, T1) - bose(w, T2))) / (2 * np.pi)
    norm = -np.sum(dw * (inv[1] / den).imag) / np.pi
    return heat, norm


Q_therm, norm = thermal_heat(w1, w2, g)
assert abs(norm - 1) < 1e-5              # no bound state outside the band
assert Q_therm > 0

# ---- same thermal model by unitary evolution of two long chains
M = 700
hop = HALF / 2
top1, top2 = gam1 / shape(w1), gam2 / shape(w2)
v1, v2 = np.sqrt(top1 * HALF / 4), np.sqrt(top2 * HALF / 4)
site1 = w1 - top1 * (w1 - CENTRE) / (2 * HALF)
site2 = w2 - top2 * (w2 - CENTRE) / (2 * HALF)
diag = np.r_[np.full(M, CENTRE), site1, site2, np.full(M, CENTRE)]
off = np.r_[np.full(M - 1, hop), v1, g, v2, np.full(M - 1, hop)]
energy, vec = eigh_tridiagonal(diag, off)
eb, vb = eigh_tridiagonal(np.full(M, CENTRE), np.full(M - 1, hop))
start = np.zeros((2 * M + 2, 2 * M + 2))
start[:M, :M] = (vb * bose(eb, T1)) @ vb.T
start[M + 2:, M + 2:] = (vb * bose(eb, T2)) @ vb.T
start[M, M], start[M + 1, M + 1] = bose(w1, T1), bose(w2, T2)
start = vec.T @ start @ vec
rows = vec[[M - 2, M - 1, M]]
h_bath = np.array([[CENTRE, hop, 0], [hop, CENTRE, 0], [0, 0, 0]])
contact = np.array([[0, 0, 0], [0, 0, v1], [0, v1, 0]])
comm = h_bath @ contact - contact @ h_bath
echo_time = 2 * M / (2 * hop)            # first reflection from the far end
flow = []
for t in np.linspace(0.77, 0.94, 200) * echo_time:
    P = rows * np.exp(-1j * energy * t)
    flow.append((1j * np.trace(comm @ (P @ start @ P.conj().T))).real)
Q_chain = np.mean(flow)
assert abs(Q_chain / Q_therm - 1) < 0.02

# ---- secular equation in the normal modes (weak damping, few-percent accuracy)
modes, mix = np.linalg.eigh(np.array([[w1, g], [g, w2]]))


def mode_sum(freqs, r1, r2):
    return np.sum(freqs * r1 * r2 / (r1 + r2) * (bose(freqs, T1) - bose(freqs, T2)))


Q_sec = mode_sum(modes, top1 * shape(modes) * mix[0]**2,
                 top2 * shape(modes) * mix[1]**2)
assert abs(Q_sec / Q_therm - 1) < 0.06

# ---- weak coupling does not repair the sign; resonance does
ratio = Q_loc / Q_therm
g_weak = g / 10
Q_loc_weak = local_formula(w1, w2, T1, T2, g_weak, gam1, gam2)[1]
Q_therm_weak = thermal_heat(w1, w2, g_weak)[0]
ratio_weak = Q_loc_weak / Q_therm_weak
assert ratio < 0 and abs(ratio_weak / ratio - 1) < 0.1
assert abs(Q_loc_weak * 100 / Q_loc - 1) < 0.1
assert abs(Q_therm_weak * 100 / Q_therm - 1) < 0.1
g_res = 0.0002
ratio_res = (local_formula(w1, w1, T1, T2, g_res, gam1, gam2)[1]
             / thermal_heat(w1, w1, g_res)[0])
assert abs(ratio_res - 1) < 0.04         # remainder is of order rate/bandwidth

# ---- collisions with fresh thermal modes: switching work
tau = 0.08
V = np.zeros((4, 4))
V[0, 2] = V[2, 0] = np.sqrt(gam1 / tau)
V[1, 3] = V[3, 1] = np.sqrt(gam2 / tau)
h4 = np.diag([w1, w2, w1, w2]).astype(float)
h4[0, 1] = h4[1, 0] = g
U = expm(-1j * (h4 + V) * tau)
fresh = np.diag([bose(w1, T1), bose(w2, T2)])
cov = solve_discrete_lyapunov(U[:2, :2], U[:2, 2:] @ fresh @ U[:2, 2:].conj().T)
full = np.zeros((4, 4), complex)
full[:2, :2], full[2:, 2:] = cov, fresh
after = U @ full @ U.conj().T
heat1 = -w1 * (after[2, 2].real - fresh[0, 0]) / tau
heat2 = -w2 * (after[3, 3].real - fresh[1, 1]) / tau
work = -np.trace(V @ after).real / tau   # switching on costs nothing on average
assert abs(heat1 / (w1 * I_loc) - 1) < 0.01
assert abs(heat2 / (-w2 * I_loc) - 1) < 0.01
assert abs(work / (-(w1 - w2) * I_loc) - 1) < 0.01
sigma = -heat1 / T1 - heat2 / T2
assert sigma > 0
assert abs(sigma / (-I_loc * (w1 / T1 - w2 / T2)) - 1) < 0.02
cop, carnot = heat2 / work, T2 / (T1 - T2)
assert abs(cop / (w2 / (w1 - w2)) - 1) < 0.02 and cop < carnot

# ---- neglected: counter-rotating terms of a full displacement coupling
# Q_disp leaves out the bath level shifts, which Q_therm keeps, so the ratio
# Q_disp / Q_therm somewhat understates the effect of the coupling
k12 = 2 * g * np.sqrt(w1 * w2)
stiff = np.array([[w1**2, k12], [k12, w2**2]])
n = 100000
th = (np.arange(n) + 0.5) * np.pi / n
w = CENTRE - HALF * np.cos(th)
f1, f2 = w1 * top1 * shape(w), w2 * top2 * shape(w)
den = (w**2 - w1**2 + 1j * f1) * (w**2 - w2**2 + 1j * f2) - k12**2
Q_disp = np.sum(HALF * np.sin(th) * np.pi / n * w * 4 * f1 * f2 * k12**2
                / np.abs(den)**2 * (bose(w, T1) - bose(w, T2))) / (2 * np.pi)
sq, u = np.linalg.eigh(stiff)
om = np.sqrt(sq)
Q_disp_modes = mode_sum(om, top1 * shape(om) * w1 / om * u[0]**2,
                        top2 * shape(om) * w2 / om * u[1]**2)
assert Q_disp > 0 and abs(Q_disp_modes / Q_disp - 1) < 0.1

# ---- neglected: anharmonic shift of the stiff mode, Morse bond of rough depth
depth = 4.0
scale = w1**2 / (2 * depth)
dy = 0.02
y = np.arange(-1, 2, dy)
k = np.subtract.outer(np.arange(len(y)), np.arange(len(y)))
kin = np.where(k == 0, np.pi**2 / 3,
               2.0 * (1 - 2 * (np.abs(k) % 2)) / np.where(k == 0, 1, k)**2)
levels = np.linalg.eigvalsh(scale / (2 * dy**2) * kin
                            + np.diag(depth * (1 - np.exp(-y))**2))
shift = 2 * levels[1] - levels[0] - levels[2]
assert abs(shift / scale - 1) < 1e-3


def show(label, value, unit_name="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


show("energy unit", unit, "eV")
show("mode 1 energy w1", w1, "eV")
show("mode 2 energy w2", w2, "eV")
show("hot bath kT1", T1, "eV")
show("cold bath kT2", T2, "eV")
show("hot bath temperature", T1 / KB_EV, "K", 4)
show("cold bath temperature", T2 / KB_EV, "K", 4)
show("exchange coupling g", g, "eV")
show("damping gam1", gam1, "eV")
show("damping gam2", gam2, "eV")
show("w1/T1", w1 / T1)
show("w2/T2", w2 / T2)
show("occupation N1", bose(w1, T1))
show("occupation N2", bose(w2, T2))
G = (gam1 + gam2) / 2
show("exchange rate K", 2 * g**2 * G / (G**2 + (w1 - w2)**2), "eV")
show("steady n1 (Fock)", n1)
show("steady n2 (Fock)", n2)
show("quantum current I, 1 to 2", I_loc * PER_NS, "1/ns")
show("mean energy wbar", Q_loc / I_loc, "eV")
show("local heat from hot bath, formula", Q_loc * PER_NS, "eV/ns")
show("local heat from hot bath, Fock", Q_fock * PER_NS, "eV/ns")
show("same in pW", Q_fock * PER_NS * PW_PER_EV_NS, "pW", 4)
show("Fock cutoff 16 to 20, relative shift", abs(Q_small / Q_fock - 1), "", 2)
show("local Clausius entropy rate", clausius * PER_NS, "kB/ns", 4)
Q_swap = local_formula(w2, w1, T1, T2, g, gam2, gam1)[1]
assert Q_swap > 0
show("local heat from hot, baths exchanged", Q_swap * PER_NS, "eV/ns", 4)
print(f"random cases reversed: {reversed_count} of {trials}")
show("flat-occupation bath heat", Q_flat * PER_NS, "eV/ns")
show("thermal-bath heat from hot", Q_therm * PER_NS, "eV/ns", 4)
show("same in pW", Q_therm * PER_NS * PW_PER_EV_NS, "pW", 4)
show("unitary chains heat from hot", Q_chain * PER_NS, "eV/ns", 4)
show("secular equation heat from hot", Q_sec * PER_NS, "eV/ns", 4)
show("lower normal mode", modes[0], "eV")
show("upper normal mode", modes[1], "eV")
show("local/thermal heat ratio at g", ratio, "", 4)
show("local/thermal heat ratio at g/10", ratio_weak, "", 4)
show("resonant test: both modes at", w1, "eV")
show("resonant test: coupling", g_res, "eV")
show("resonant local/thermal heat ratio", ratio_res, "", 4)
show("collision time", tau * HBAR_EVS * 1e15, "fs", 3)
show("collision heat from hot bath", heat1 * PER_NS, "eV/ns", 4)
show("collision heat from cold bath", heat2 * PER_NS, "eV/ns", 4)
show("collision switching work", work * PER_NS, "eV/ns", 4)
show("collision entropy rate", sigma * PER_NS, "kB/ns", 4)
show("refrigerator coefficient", cop, "", 4)
show("Carnot coefficient", carnot, "", 4)
show("thermal heat, displacement coupling, no level shifts", Q_disp * PER_NS, "eV/ns", 4)
show("displacement (no level shifts)/exchange (with shifts) heat ratio", Q_disp / Q_therm, "", 3)
show("rough bond depth", depth, "eV", 2)
show("anharmonic shift of mode 1", shift, "eV", 3)
show("anharmonic shift / detuning", shift / (w1 - w2), "", 2)
print("ALL CHECKS PASSED")
```

Printed output:

```
energy unit: 0.025 eV
mode 1 energy w1: 0.1 eV
mode 2 energy w2: 0.025 eV
hot bath kT1: 0.05 eV
cold bath kT2: 0.025 eV
hot bath temperature: 580.2 K
cold bath temperature: 290.1 K
exchange coupling g: 0.005 eV
damping gam1: 0.002 eV
damping gam2: 0.001 eV
w1/T1: 2
w2/T2: 1
occupation N1: 0.15652
occupation N2: 0.58198
exchange rate K: 1.3328e-05 eV
steady n1 (Fock): 0.1593
steady n2 (Fock): 0.57642
quantum current I, 1 to 2: -8.4462 1/ns
mean energy wbar: 0.05 eV
local heat from hot bath, formula: -0.42231 eV/ns
local heat from hot bath, Fock: -0.42231 eV/ns
same in pW: -67.66 pW
Fock cutoff 16 to 20, relative shift: 5.8e-07
local Clausius entropy rate: -8.446 kB/ns
local heat from hot, baths exchanged: 1.512 eV/ns
random cases reversed: 79 of 300
flat-occupation bath heat: -0.42231 eV/ns
thermal-bath heat from hot: 0.3579 eV/ns
same in pW: 57.34 pW
unitary chains heat from hot: 0.3579 eV/ns
secular equation heat from hot: 0.3472 eV/ns
lower normal mode: 0.024668 eV
upper normal mode: 0.10033 eV
local/thermal heat ratio at g: -1.18
local/thermal heat ratio at g/10: -1.177
resonant test: both modes at: 0.1 eV
resonant test: coupling: 0.0002 eV
resonant local/thermal heat ratio: 0.9933
collision time: 0.0527 fs
collision heat from hot bath: -0.8447 eV/ns
collision heat from cold bath: 0.2112 eV/ns
collision switching work: 0.6335 eV/ns
collision entropy rate: 8.447 kB/ns
refrigerator coefficient: 0.3333
Carnot coefficient: 1
thermal heat, displacement coupling, no level shifts: 0.5592 eV/ns
displacement (no level shifts)/exchange (with shifts) heat ratio: 1.56
rough bond depth: 4 eV
anharmonic shift of mode 1: 0.00125 eV
anharmonic shift / detuning: 0.017
ALL CHECKS PASSED
```
